The Rittner Dipole of an Ionic Metal Halide Molecule

If a caesium chloride molecule is treated as two unit charges at its nuclei, its dipole comes out at 14.60 D. A Hartree-Fock calculation of the whole molecule at the same bond length gives 11.60 D. The point charges are too large by 26% of the Hartree-Fock value, and the error grows in any quantity that depends on the square of the dipole. The strength of a pure rotational line, or the orientation energy of two such molecules at a given distance and angle, would be overestimated by a factor (14.60/11.60)² = 1.58.

What is missing is the response of the electrons. Each ion sits in the strong field of the other and is polarised by it, and each induced dipole then adds to the field at its partner. The Rittner model keeps these effects in their simplest form. Its dipole is derived below in two ways, first from fields and then from an energy.

The model and its conventions

The anion, of charge −q, is at z = 0 and the cation, of charge +q, is at z = r. A dipole is positive when it points along +z, from anion to cation. Atomic units are used in the algebra, so the potential of a charge Q at distance s is Q/s. For a monohalide such as CsCl, q = 1.

Each ion is a point with a fixed charge and a linear polarisability, α₊ for the cation and α₋ for the anion. The distance r is given, because the model has no repulsion that could determine it. The molecule is neutral, so its dipole does not depend on the origin. The charges alone give the bare dipole:

μ_bare = q·r + (−q)·0 = q r

First derivation: self-consistent fields

The negative anion attracts a positive test charge, so its field at the cation points toward −z. The positive cation repels a test charge, so its field at the anion, which lies below it, also points toward −z. Both fields have the magnitude

E₀ = q/r²

Both ions are therefore polarised toward −z, against the charge dipole. Let p₊ and p₋ be the magnitudes of the two induced dipoles, so that their z components are −p₊ and −p₋.

The field of an induced dipole on its own axis follows from two charges, +Q at z = δ/2 and −Q at z = −δ/2, with p = Qδ. At a point z > δ/2 the potential is

V = Q/(z − δ/2) − Q/(z + δ/2) = Qδ/(z² − δ²/4)

When δ shrinks at fixed p, this becomes V = p/z², and the field is −dV/dz = 2p/z³, along the dipole. On the other side, at z = −s, the negative charge is nearer and V = −p/s² = −p/z². The field there is −dV/dz = −2p/z³ = 2p/s³, which is again along the dipole. On its axis a point dipole thus produces a field parallel to itself on both sides.

Since both induced dipoles point toward −z, each strengthens the field that polarises the other:

p₊ = α₊(E₀ + 2p₋/r³)
p₋ = α₋(E₀ + 2p₊/r³)

Put the second equation into the first:

p₊ = α₊E₀ + (2α₊/r³)·α₋(E₀ + 2p₊/r³)
p₊ = α₊E₀(1 + 2α₋/r³) + (4α₊α₋/r⁶)p₊

Collecting p₊ on the left gives

p₊ = α₊E₀(1 + 2α₋/r³)/(1 − 4α₊α₋/r⁶)

The equations keep their form when the labels are exchanged, so

p₋ = α₋E₀(1 + 2α₊/r³)/(1 − 4α₊α₋/r⁶)

In the sum P = p₊ + p₋ the two cross terms are each 2α₊α₋/r³ and add up to 4α₊α₋/r³:

P = (q/r²)(α₊ + α₋ + 4α₊α₋/r³)/(1 − 4α₊α₋/r⁶)

Multiplying numerator and denominator by r⁶ gives the Rittner dipole:

μ = q r − P
P = q[r⁴(α₊ + α₋) + 4r α₊α₋]/(r⁶ − 4α₊α₋)

The denominator has a direct meaning. A change in p₊ changes p₋ by the factor 2α₋/r³, and this changes p₊ in turn by the factor 2α₊/r³. One round trip multiplies the change by

g = 4α₊α₋/r⁶

and the sum over all round trips, 1 + g + g² + …, is 1/(1 − g) when g < 1.

Second derivation: the energy in an applied field

The dipole of a system is also minus the derivative of its energy with respect to a uniform applied field. Let a weak field F act along +z, with the nuclei held in place. The energy has five parts.

The charges attract each other with energy −q²/r. In the applied field they have energy −F q r, which is minus field times dipole. Each induced dipole has z component −p and sits in a field −E₀ + F, so its energy is −(−p)(−E₀ + F) = −(E₀ − F)p. The two induced dipoles are parallel and collinear. One has component −p₊ in the field −2p₋/r³ of the other, which gives −2p₊p₋/r³, counted once for the pair.

The fifth part is the cost of deforming the ions. A linear ion holds a dipole p when the field on it is p/α, so the work stored in building the dipole is the integral of p′/α from 0 to p, which is p²/(2α). With E = E₀ − F,

U = −q²/r − F q r − E(p₊ + p₋) − 2p₊p₋/r³ + p₊²/(2α₊) + p₋²/(2α₋)

The ions take the dipoles that make U smallest. Minimise over p₋ first, at fixed p₊. The terms that contain p₋ are

p₋²/(2α₋) − p₋(E + 2p₊/r³)

A form x²/(2a) − bx has its minimum −ab²/2 at x = ab. These terms therefore become −(α₋/2)(E + 2p₊/r³)². Expanding the square and collecting powers of p₊ leaves

U = −q²/r − F q r − α₋E²/2 − E(1 + 2α₋/r³)p₊ + (1/2)(1/α₊ − 4α₋/r⁶)p₊²

This has a minimum in p₊ if the last coefficient is positive, that is, if r⁶ > 4α₊α₋. The same rule, with a = α₊/(1 − g) and b = E(1 + 2α₋/r³), then gives

U = −q²/r − F q r − (E²/2)[α₋ + α₊(1 + 2α₋/r³)²/(1 − g)]

Call the square bracket A. Over the common denominator 1 − g its numerator is

α₋ − 4α₊α₋²/r⁶ + α₊ + 4α₊α₋/r³ + 4α₊α₋²/r⁶

The second and last terms cancel, so

A = (α₊ + α₋ + 4α₊α₋/r³)/(1 − 4α₊α₋/r⁶)
U = −q²/r − F q r − (A/2)(q/r² − F)²

The dipole at zero applied field follows by differentiation:

μ = −dU/dF = q r − A(q/r² − F) → q r − A q/r²

Since A q/r² is the P found before, the two routes agree. The second also gives two further results. The derivative dμ/dF equals A, so A is the model's value for the polarisability of the molecule along its axis, with the nuclei held in place. At F = 0 the energy is

U = −q²/r − (q/(2r²))P

The polarisation energy is half of the energy −E₀P of the induced dipoles in the fields of the charges. The other half is the net cost of deformation, after the attraction between the dipoles has been counted.

What each derivation assumes

Both take the ions to be points with fixed charges that do not overlap. Both take the response to be linear and to depend on the field at the nucleus alone, not on how the field varies across the ion. For a closed-shell ion the polarisability is the same in every direction, but only its value along the axis enters.

The field route needs nothing beyond the response of each ion to the field on it. It would keep its structure if p = αE were replaced by a measured or computed nonlinear curve p(E), although the equations would then have to be solved numerically. It does not show whether its solution is stable. The two linear equations can be solved for r⁶ < 4α₊α₋ as well, where they return induced dipoles of the wrong sign.

The energy route assumes more, namely that the deformation has a stored energy and that the induced dipoles settle where the total energy is smallest. In return it shows where the model fails. Below the critical distance

r_c = (4α₊α₋)^(1/6)

the stationary point is no longer a minimum, and the energy falls without limit as the two dipoles grow together. This is a defect of linear point dipoles. It does not predict that a real molecule collapses, since real ions have finite size and their response is linear only in weak fields.

Limits and special cases

At large r, expand 1/(1 − g) in powers of g:

P/q = (α₊ + α₋)/r² + 4α₊α₋/r⁵ + 4α₊α₋(α₊ + α₋)/r⁸ + …

The first term is polarisation by the charges alone. The second is the first effect of one induced dipole on the other, and it is smaller by a factor of order α/r³. The bare dipole is recovered, relative to its own size, as r grows.

If one ion cannot be polarised, say α₊ = 0, there is no feedback and P = qα₋/r². If both have the same polarisability α, the denominator factorises as (1 − 2α/r³)(1 + 2α/r³), one factor cancels, and

P = (2αq/r²)/(1 − 2α/r³)

The model gives an unreasonable dipole before it becomes unstable. Setting P = q r and writing y = r³ gives

y² − 4α₊α₋ = (α₊ + α₋)y + 4α₊α₋
y = [(α₊ + α₋) + √((α₊ + α₋)² + 32α₊α₋)]/2

At this distance the predicted dipole vanishes, and between it and r_c the dipole points the wrong way for an ionic molecule. A bond length near this point is a sign that the model should not be used.

A caesium chloride molecule

Caesium chloride can be evaporated as a precursor for halide films, and its vapour contains CsCl molecules. The inputs come from restricted Hartree-Fock calculations with the aug-cc-pVDZ basis on Cl and def2-TZVP on Cs, both with added functions to describe polarisation. A relativistic effective core potential replaces the inner electrons of Cs. The dipoles of the free ions in weak uniform fields of both signs give

α₊ = 2.320 Å³, α₋ = 4.543 Å³

The minimum of a polynomial through six energies of the molecule gives r = 3.040 Å. These values are not fully converged in the basis. A larger one (triple-zeta on Cl, more d and f functions on Cs) gives α₊ = 2.32 Å³, α₋ = 4.64 Å³, r = 3.02 Å and a Hartree-Fock dipole of 2.38 e Å (2.40 e Å at 3.04 Å), and α₋ approaches 4.67 Å³ near the basis limit. The digits below are kept so that the arithmetic can be followed; the errors of 26% and 14% found below become 27% and 15% in the larger basis. With charges in e and lengths in Å the formulas hold unchanged, and dipoles come out in e Å. The powers needed are r² = 9.242 Å², r³ = 28.09 Å³ and r⁶ = 789.3 Å⁶. The round-trip factor is

g = 4 × 2.320 × 4.543/789.3 = 0.0534

and the induced dipoles are

p₊ = (2.320/9.242)(1 + 9.086/28.09)/0.9466 = 0.351 e Å
p₋ = (4.543/9.242)(1 + 4.640/28.09)/0.9466 = 0.605 e Å

Together they give P = 0.956 e Å, which removes 31.4% of the bare dipole. The results at this bond length are:

Bare charges: 3.040 e Å (14.60 D)
Polarisation without feedback: 2.298 e Å
Rittner: 2.084 e Å (10.01 D)
Whole molecule, Hartree-Fock: 2.416 e Å (11.60 D)

The bare dipole is too large by 0.624 e Å and the Rittner dipole too small by 0.33 e Å, which are 26% and 14% of the Hartree-Fock value. The Rittner model about halves the error and reverses its sign.

The value without feedback lies closer still, 0.12 e Å below the reference. This does not make it the better theory. Within the model the feedback is required, and it lowers the dipole by a further 0.21 e Å. One molecule cannot show whether the closer value is chance. Leaving the feedback out offsets part of the total error, whose possible sources are examined below.

The energies show how strong the polarisation is. The field of each charge at its partner is 1.558 V/Å. The charges contribute −4.737 eV and polarisation adds −(1/2) × 0.956 × 1.558 = −0.745 eV. Their sum is not a binding energy, because the repulsion between the closed shells is missing.

The critical distance is 1.866 Å, well inside the bond length. The dipole vanishes at y = [6.863 + √(47.1 + 337.3)]/2 = 13.2 Å³, or r = 2.37 Å. The molecule is in the stable range, but not far from the region where the formula gives nonsense.

Where the model loses accuracy

The Hartree-Fock dipole can be compared with the model at other distances, with the free-ion polarisabilities unchanged. The reduction q r − μ of the whole molecule, divided by the Rittner P, is 0.653 at the bond length, 1.058 at 6.35 Å and 1.014 at 9.53 Å. The model thus approaches the quantum calculation when the ions are well apart. At 9.53 Å the second term of the expansion is less than 1% of the first, so this agreement supports the charge-induced term and says little about the feedback. About half of the small excess at long range is reproduced, in the larger basis, by free ions placed next to bare point charges, which give ratios of 1.03 and 1.007. It comes mainly from the variation of the field across Cl⁻, since a uniform field of the same size raises its response by only 0.8% and 0.1%. The rest of the excess was not traced and may include limits of the basis.

At the bond length the model overestimates the reduction by about half of the Hartree-Fock value. The way Cs⁺ responds to a bare point charge explains little of this. When a free Cs⁺ ion is placed 3.040 Å from a real point charge of −1, its Hartree-Fock dipole is 0.966 of the linear estimate α₊/r² (0.95 in the larger basis). A free Cl⁻ ion at the same distance from a point charge of +1 responds more strongly than linearly, by a factor of about 1.3 in the larger basis, which goes the wrong way to explain the discrepancy. For Cs⁺ the effect has the right sign but is small. The shortfall is about 0.01 e Å, against a total discrepancy of 0.33 e Å. What remains involves the anion, the overlap of the two ions, their effect on each other's polarisation and any transfer of charge between them. A likely contribution is that the closed shell of Cs⁺ repels the outer electrons of Cl⁻ and so opposes their shift toward the cation.

If the whole discrepancy is assigned to the anion, the Rittner formula reproduces the Hartree-Fock dipole with α₋ = 2.468 Å³, or 54% of the free-ion value. This number absorbs every neglected effect at one distance and should not be carried to another distance or molecule as a property of the ion.

The slope of the dipole is a harder test than its value. In the formula for P the numerator (q/r²)(α₊ + α₋ + 4α₊α₋/r³) falls with r and the denominator 1 − g rises, so P falls and

dμ/dr = q − dP/dr > q

The bare model gives 1 e, polarisation without feedback 1.49 e, the Rittner model 1.905 e and Hartree-Fock 1.262 e (the last two become about 1.96 e and 1.28 e in the larger basis, at its own bond length). For the slope the Rittner model is therefore worse than bare charges, although it is better for the dipole itself. This matters for infrared spectra. In the harmonic approximation with a linear dipole, the intensity of the stretching band varies as (dμ/dr)², and the Rittner slope overestimates it by (1.905/1.262)² = 2.3. The ratios above suggest the reason: the actual reduction is well below the model's at the bond length and catches up as the bond is stretched, so it falls more slowly with r than P does.

Correlation, temperature and the real vapour

Hartree-Fock leaves out electron correlation. Second-order perturbation theory, with the 1s, 2s and 2p electrons of Cl kept uncorrelated, shifts the dipole of the molecule by −0.029 e Å at fixed bond length. This shift is not converged, and the larger basis gives about −0.05 e Å. It is 1 to 2% of the dipole and small beside the error of the model. It does not include the effect of correlation on the bond length or on the polarisabilities used in the Rittner formula.

At 900 K, a rough temperature for evaporation, the bond also vibrates. A classical average over the Hartree-Fock energy curve between 2.59 and 3.65 Å, with weight r² exp(−V/kT), lengthens the mean bond by 0.050 Å. The Rittner dipole rises by 0.078 e Å and the Hartree-Fock dipole by 0.060 e Å. The first is less than slope times mean stretch, 1.905 × 0.050 = 0.095 e Å. Every term in the expansion of P is a positive inverse power of r, so P curves upward, μ curves downward, and the spread of bond lengths lowers the average.

The measured CsCl molecule has a bond length of roughly 2.9 Å and a dipole of roughly 10 D. The Rittner value of 10.01 D seems to match, but it belongs to the longer computed bond. At 2.9 Å the same polarisabilities give P = 1.10 e Å and μ = 1.80 e Å, or about 8.6 D. The Hartree-Fock dipole, moved to 2.9 Å with its slope, becomes 2.416 − 0.14 × 1.262 = 2.24 e Å, or about 10.8 D. At the real bond length the model with these free-ion polarisabilities is thus low by more than 1 D, and the apparent match at the longer bond is an accident.

The vapour also contains dimers. A flat ring Cs₂Cl₂ with a centre of symmetry has no permanent dipole. Suppose a fraction x of the formula units is bound in such rings and the rest are single molecules. At a given temperature and a given number of formula units per volume, the part of the dielectric response that comes from orienting permanent dipoles is then 1 − x times its value without rings, whatever dipole is used for the single molecule.
